# Why photon recycling lengthens the radiative lifetime but not the emission

In a model GaAs film one micrometre thick, excess electrons disappear with a time constant of 40.6 ns. If photons reabsorbed in the film are forbidden to create new electron–hole pairs, and nothing else is altered, the time constant falls to 12.7 ns. Yet in simulated histories of the two cases, each surviving pair emits photons at \(7.77\times10^{7}\) and \(7.79\times10^{7}\ \mathrm{s^{-1}}\), equal within the sampling noise. The population lives three times longer, and no pair has become slower to emit.

The explanation is that a decay measurement follows the number of pairs present, while the emission coefficient governs how often pairs recombine by emitting light. When a photon is emitted and reabsorbed in the same film, one pair is lost and another appears. An emission has taken place, but the population is back where it was.

## The balance

The film is p-type with acceptor density \(N_A\). At equilibrium its electron and hole densities are \(n_0\) and \(p_0\simeq N_A\), with \(n_0p_0=n_i^2\). Light adds an equal excess \(\Delta n\) to both. The band-to-band emission rate per volume is \(Bnp\), where \(B\) is the microscopic emission coefficient. At equilibrium the emission \(Bn_i^2\) is balanced by absorption of thermal photons, so what matters for decay is the excess

\[
B(np-n_i^2)=B\left[(n_0+\Delta n)(p_0+\Delta n)-n_0p_0\right]
=B\,\Delta n\,(n_0+p_0+\Delta n).
\]

At low injection \(\Delta n\ll N_A\), and \(n_0\) is negligible beside \(p_0\). The excess emission is then \(R\,\Delta n\), with

\[
R=BN_A,\qquad \tau_r=\frac1R .
\]

The time \(\tau_r\) is the microscopic radiative lifetime: the mean wait of an excess electron before it emits, if no other process intervenes. Let \(A\) be the nonradiative recombination rate of an excess electron, and let \(P\) be the probability that an emitted photon is reabsorbed band-to-band in the film. Each such absorption makes one pair. After the exciting light is switched off,

\[
\frac{d\Delta n}{dt}=-A\,\Delta n-R\,\Delta n+PR\,\Delta n .
\]

The second term is emission, and it carries the full \(R\). The third is generation by the film's own light. Adding them gives

\[
\frac{d\Delta n}{dt}=-\left[A+(1-P)R\right]\Delta n,
\qquad \Delta n(t)=\Delta n(0)\,e^{-t/\tau},
\]

\[
\frac1\tau=A+(1-P)R .
\]

The radiative part of the observed decay rate is \((1-P)R\), so the observed radiative lifetime is \(\tau_r/(1-P)\). The factor \(1-P\) comes from a gain term that happens to be proportional to the same \(\Delta n\) as the loss. It is a property of the sum and belongs to neither process alone.

For the example, \(N_A=10^{17}\ \mathrm{cm^{-3}}\) and \(B=7.766\times10^{-10}\ \mathrm{cm^3/s}\), so \(R=7.766\times10^{7}\ \mathrm{s^{-1}}\) and \(\tau_r=12.88\) ns. The film has \(P=0.6957\), obtained below, and a nonradiative lifetime of 1000 ns, so \(A=10^6\ \mathrm{s^{-1}}\). Hence

\[
\frac1\tau=10^6+0.3043\times7.766\times10^7
=2.463\times10^7\ \mathrm{s^{-1}},\qquad \tau=40.6\ \mathrm{ns}.
\]

The radiative part alone is \(12.88/0.3043=42.3\) ns. Without recycling the total lifetime would be \(1/(A+R)=12.7\) ns.

## The same decay, one excitation at a time

Follow one excitation through successive pairs. Each pair ends at the total rate \(A+R\), and it ends by emission with probability

\[
\eta=\frac{R}{A+R}=0.987 .
\]

After an emission, the excitation continues as a new pair with probability \(P\). One pair is therefore followed by another with probability \(\eta P\), and the mean number of pairs in the chain is

\[
1+\eta P+(\eta P)^2+\dots=\frac1{1-\eta P}.
\]

Each link has the same mean duration \(1/(A+R)\). The mean survival time of the excitation is the product,

\[
\frac{1}{(A+R)(1-\eta P)}=\frac1{A+R-RP}=\tau ,
\]

because \((A+R)\eta=R\). The excitation lasts longer because the chain has more links, and no link has been stretched. The decay is a single exponential because in any short interval \(dt\) the chain ends with the same probability \([A+(1-P)R]\,dt\), whatever its past.

The mean number of emissions \(M\) follows from the same reasoning. The first occurs with probability \(\eta\), and after it the chain starts afresh with probability \(P\):

\[
M=\eta(1+PM)\quad\Rightarrow\quad M=\frac{\eta}{1-\eta P}=R\tau=3.15 .
\]

One initial pair thus yields on average about three photons inside the film. Energy is not multiplied, since each later photon is paid for by the absorption of an earlier one. The final outcomes add to one: \((1-P)R\tau=0.96\) photons leave the film, and \(A\tau=0.04\) excitations end nonradiatively.

These relations were tested by simulating 200 000 initial pairs. Each emitted photon received a random energy, starting depth, direction and free path, and its fate was decided by tracing the ray. The value of \(P\) was not supplied. The reabsorbed share came out as 0.6955 and the mean survival time as 40.52 ns, against 0.6957 and 40.60 ns from the formulas. With reabsorbed photons discarded, the survival time was 12.68 ns. The emission rates quoted at the start are the number of emissions divided by the total time lived by all pairs in each case.

## Why the coefficient belongs to the material

It remains to show that \(B\) has no hidden dependence on the fate of the photons. Detailed balance at equilibrium supplies this. Let \(n_r\) be the refractive index, taken as constant over the emission line, and \(\alpha(E)\) the band-to-band absorption coefficient. Photon states with two polarizations have the density

\[
\frac{2\cdot4\pi k^2\,dk}{(2\pi)^3}=\frac{k^2dk}{\pi^2}
=\frac{8\pi n_r^3E^2}{h^3c^3}\,dE,
\qquad k=\frac{2\pi n_rE}{hc}.
\]

Each state holds on average \(1/(e^{E/kT}-1)\simeq e^{-E/kT}\) photons, since \(E\gg kT\) (in the exponent \(k\) is Boltzmann's constant). A photon travels at \(c/n_r\) and is absorbed at the rate \(\alpha c/n_r\). Equating thermal emission to thermal absorption gives

\[
Bn_i^2=\frac{8\pi n_r^2}{h^3c^2}\int \alpha(E)\,E^2e^{-E/kT}\,dE .
\]

The right side contains the absorption, the index and the temperature. It contains neither the film thickness nor the probability of escape.

The same \(B\) holds out of equilibrium if the carriers are nondegenerate and thermalized within their bands. Raising the densities then multiplies the occupation of every pair of states by the same factor \(np/n_i^2\). Emission rises by that factor at every photon energy, and its spectrum keeps its shape. A pair made by reabsorption thermalizes like any other and retains no memory of its origin.

To evaluate the formula, the absorption is set to \(8000\ \mathrm{cm^{-1}}\) above a gap of 1.42 eV, with an exponential tail of 7 meV below it. The index is 3.6 and the electron and hole masses are 0.067 and 0.50 free-electron masses. The result is the \(B\) used above. A separate count of thermal photons, divided by numerically integrated carrier densities, gives the same \(7.766\times10^{-10}\ \mathrm{cm^3/s}\).

The mode count assumes a film thick compared with the wavelength inside it, here about 240 nm. In a much thinner film or a resonant cavity the photon states themselves are altered, and the emission coefficient can then really change. That is a different effect from recycling.

## Where the probability comes from

The film, of thickness \(d\), lies between transparent AlGaAs barriers of index 3.4. Air lies beyond the front barrier. Behind the back barrier is a substrate that absorbs all light reaching it and returns none. Emission is uniform in depth and isotropic, so the magnitude \(\mu\) of the direction cosine to the film normal is uniform between 0 and 1. Three ranges of direction behave differently.

Rays with \(\mu<\mu_b\) are totally reflected at both barriers. Snell's law gives

\[
\mu_b=\sqrt{1-(3.4/3.6)^2}=0.329 .
\]

With no parasitic absorption, a wide film and a back barrier thick enough to prevent tunnelling into the substrate, all of them are eventually reabsorbed.

Rays with \(\mu>\mu_f\) lie in the escape cone of the front surface, where

\[
\mu_f=\sqrt{1-1/3.6^2}=0.961 .
\]

Neglecting partial reflection, they cross the film once at most. The depth still to be crossed is uniform between 0 and \(d\), for both upward and downward rays.

Rays in between leave through the back but are totally reflected at the front. A downward ray from depth \(z\) has \(d-z\) still to cross, and an upward ray has \(z+d\). The two are equally likely, so together the depth to be crossed is uniform between 0 and \(2d\).

For a depth \(x\) uniform between 0 and \(L\), the path is \(x/\mu\), and the mean probability of absorption is

\[
1-\frac1L\int_0^L e^{-\alpha x/\mu}dx
=1-\frac{1-e^{-t}}{t}\equiv C(t),\qquad t=\frac{\alpha L}{\mu}.
\]

The reabsorption probability is therefore

\[
P=\left\langle \mu_b+\int_{\mu_b}^{\mu_f}C\!\left(\frac{2\alpha d}{\mu}\right)d\mu
+\int_{\mu_f}^{1}C\!\left(\frac{\alpha d}{\mu}\right)d\mu\right\rangle ,
\]

where the brackets average over photon energy with the emission weight \(\alpha E^2e^{-E/kT}\). Half of the cone rays go upward, so the probability of escape through the front is

\[
P_f=\frac12\left\langle\int_{\mu_f}^{1}\left[1-C\!\left(\frac{\alpha d}{\mu}\right)\right]d\mu\right\rangle .
\]

For \(d=1\ \mu\mathrm m\) these give \(P=0.696\) and \(P_f=0.014\). The remaining 0.290 is lost to the substrate.

Thickness now separates the two quantities. With the material held fixed and the photon states taken as those of the bulk, \(\tau_r\) stays at 12.88 ns while \(P\) changes:

- At 0.3 µm, \(P=0.501\) and the observed radiative lifetime is 25.8 ns.
- At 1 µm, \(P=0.696\) and it is 42.3 ns.
- At 3 µm, \(P=0.852\) and it is 87.1 ns.

Anyone who computed \(B\) as the inverse of \(N_A\) times these lifetimes would find three coefficients for one material. Multiplying each lifetime by its \(1-P\) restores 12.88 ns. The first entry is only indicative, because that film is little thicker than the wavelength inside it.

## When one fixed probability is enough

The balance uses a single \(P\), although a photon emitted near the back is more easily lost than one emitted near the front. This is allowed if diffusion evens out the density much faster than it decays. With no flow through the barriers, the slowest uneven profile is \(\cos(\pi z/d)\). Inserted in the diffusion equation, it decays at the rate \(\pi^2D/d^2\), where \(D=\mu_ekT/q\), \(\mu_e\) is the electron mobility and \(q\) the elementary charge. For \(\mu_e=4000\ \mathrm{cm^2/Vs}\) the corresponding time is 9.8 ps, less than a thousandth of \(\tau_r\). Apart from the first tens of picoseconds after a pulse, the average over depth is therefore justified.

The balance also returns the new pair at the instant of emission. To see what a delay does, let \(s\) be the density of photons in flight and \(t_f\) their mean time of flight:

\[
\frac{d\Delta n}{dt}=-(A+R)\Delta n+\frac{P}{t_f}s,\qquad
\frac{ds}{dt}=R\,\Delta n-\frac{s}{t_f}.
\]

If \(t_f\) is short, \(s\) follows the carriers closely, so \(s\simeq Rt_f\Delta n\). The return term becomes \(PR\,\Delta n\), as before. To estimate the flight time, ignore escape from the film, which makes the paths too long, take a group index of 5, and let a parasitic absorption of \(10\ \mathrm{cm^{-1}}\) end the longest paths of weakly absorbed photons. The mean is then 0.099 ps, and the slow decay rate of the coupled equations then changes the lifetime by only 0.0005 %. The long lifetime is thus not time spent by energy travelling as light. Nearly all of it is spent as electron–hole pairs.

## Two limits and a nonlinear case

Recycling lengthens the total lifetime by

\[
\frac{\tau}{1/(A+R)}=\frac{A+R}{A+(1-P)R}=\frac1{1-\eta P},
\]

which is 3.19 in the example. Only an excitation that ends in a photon can be recycled, so \(P\) enters multiplied by \(\eta\). If the nonradiative lifetime is cut to 1 ns with all else fixed, then \(\eta=0.072\) and the factor is 1.05. The photons are reabsorbed as readily as before, but few are emitted. A short lifetime that hardly depends on reabsorption is therefore no evidence that \(P\) is small.

In the opposite limit \(P\to1\), the lifetime tends to \(1/A\), here 1000 ns. Emission continues at the rate \(R\) per pair, yet it no longer drains the population. Good trapping of light thus makes the decay more sensitive to weak nonradiative loss.

At finite injection the excess emission is \(B(N_A+\Delta n)\Delta n\). With \(P\) still fixed,

\[
-\frac{1}{\Delta n}\frac{d\Delta n}{dt}=A+(1-P)B(N_A+\Delta n).
\]

The decay starts faster and slows as \(\Delta n\) falls, so it is no longer a single exponential. For an initial excess of \(0.01N_A\), the time to fall by a factor \(e\) is 0.6 % shorter than \(\tau\). For an initial excess equal to \(N_A\) the formula makes it 37 % shorter. At that density, however, electrons begin to fill the band edge and weaken the absorption there by about a fifth. This lowers \(P\), which speeds the decay, but band filling also holds the emission 7 to 9 % below \(Bnp\) at the start, depending on how the tail states are taken to fill, which slows it. The two effects nearly cancel, and the shortening is then 36 to 37 %. The bending of the curve comes from the product of densities, while recycling multiplies the whole radiative term by \(1-P\).

## What a measurement can tell apart

A film without recycling but with the smaller coefficient \((1-P)B\) would decay with the same \(\tau\). The decay time alone cannot distinguish the two descriptions. The absolute number of photons leaving the front per initial pair can, provided the probability \(P_f\) that an emitted photon escapes there is known from the optics.

With recycling, the front emission per pair is \(P_fR=0.0143\times7.766\times10^7=1.1\times10^6\ \mathrm{s^{-1}}\). Over the whole decay one initial pair gives

\[
P_fR\tau=\frac{\eta P_f}{1-\eta P}=0.045
\]

photons through the front. These two values neglect partial reflection at the front surface, which would lower both by about 30 % while hardly changing the lifetime. A smaller coefficient with the same \(P_f\) would reduce both numbers by the factor \(1-P=0.304\), the yield to about 0.014.

The condition on \(P_f\) is essential. One may also count only photons that leave the film for good, assign them the coefficient \((1-P)B\), and let a fraction \(P_f/(1-P)\) of them leave through the front. The product is again \(P_fB\), so this bookkeeping predicts the same external signal. It is a legitimate effective description of net loss, but its coefficient depends on thickness and surroundings. The microscopic \(B\) does not, as long as the photon states are close to those of the bulk. Detailed balance ties \(B\) to the absorption coefficient of the material, and \((1-P)B\) to the fraction of outside thermal light that the whole film absorbs.

## The example beside real films

The parameters are rough values for a good GaAs double heterostructure at 300 K. Coefficients quoted for this material scatter widely, and values taken from decay times may already contain the factor \(1-P\). A parabolic-band estimate of the absorption gives about \(3\times10^{-10}\ \mathrm{cm^3/s}\) without the electron–hole attraction and 8 to \(9\times10^{-10}\ \mathrm{cm^3/s}\) with it, so the calculated \(B\) is of a plausible size. Among the optical assumptions examined in this section, the shape of the absorption edge matters most. A square-root edge that reaches \(8000\ \mathrm{cm^{-1}}\) at one \(kT\) above the gap gives \(B=5.2\times10^{-10}\ \mathrm{cm^3/s}\), \(P=0.748\) and a total lifetime of 71 ns, which is 75 % above the 40.6 ns of the main model. This choice of edge alone thus changes the calculated lifetime by a factor of 1.75, although the mechanism is the same. Operation at 350 K, with the gap, edge parameters and nonradiative rate held fixed, gives 58 ns, mainly because \(B\) falls to \(5.5\times10^{-10}\ \mathrm{cm^3/s}\). Strong excitation breaks the assumption of low injection, with the effect given above, and poor interfaces can raise \(A\) until recycling is hardly visible.

Smaller corrections, each relative to 40.6 ns, are a decrease of 0.7 % for parasitic absorption of \(10\ \mathrm{cm^{-1}}\), an increase of 0.7 % for a 32 % reflectance within the front escape cone, and a decrease of 0.4 % for an Auger coefficient of \(10^{-29}\ \mathrm{cm^6/s}\). About 0.3 % of the emitted photons are guided sideways for more than 100 µm, so sideways loss is small if the illuminated area is several hundred micrometres wide. The thickness of the back barrier can matter more. If partial reflection and tunnelling there are included, with a substrate index of 3.6, the lifetime is about 36 ns for a 50 nm barrier and 41 to 42 ns for barriers of 500 nm or more. Light returned by the substrate has not been estimated; if present, it would add generation and lengthen the decay further, and a return delayed by a time comparable with the decay would also add a slower tail. The remaining values are listed in the numerical output.

## Values computed for the example and the checks

```
Temperature: 300 K
Band gap: 1.42 eV
Absorption tail energy: 7.0 meV
Absorption at and above gap: 8000 cm^-1
Index film, barrier, group: 3.6, 3.4, 5.0
Masses electron, hole: 0.067, 0.50 m0
Film thickness: 1.0 um
Acceptor density: 1.0e+17 cm^-3
Nonradiative lifetime: 1000 ns
Emission coefficient B: 7.766e-10 cm^3/s
B from thermal photon count: 7.766e-10 cm^3/s
Microscopic radiative lifetime 1/R: 12.88 ns
Microscopic emission rate R: 7.766e+07 s^-1
Guided share of directions: 0.3287
Front escape cone, cosine limit: 0.9606
Reabsorption probability P: 0.6957
P shift, 40 to 80 nodes: 1.5e-13
Front escape probability: 0.0143
Substrate loss probability: 0.2900
Recycling factor 1/(1-P): 3.286
Observed radiative lifetime: 42.31 ns
Internal efficiency eta: 0.9873
Total lifetime without recycling: 12.71 ns
Total lifetime with recycling: 40.60 ns
Total lengthening factor: 3.193
Mean emissions per initial pair: 3.153
Front photon yield: 4.51 %
Histories, lifetime recycling on: 40.52 ns
Histories, lifetime recycling off: 12.68 ns
Histories, emission rate on: 7.773e+07 s^-1
Histories, emission rate off: 7.785e+07 s^-1
Histories, reabsorbed share: 0.6955
Lengthening at 1 ns nonradiative: 1.0528
d = 0.3 um: P = 0.5013, radiative lifetime = 25.82 ns
d = 1.0 um: P = 0.6957, radiative lifetime = 42.31 ns
d = 3.0 um: P = 0.8521, radiative lifetime = 87.08 ns
Parasitic absorption assumed: 10 cm^-1
Lifetime shift, parasitic: -0.69 %
Front reflectance in cone: 0.319
Lifetime shift, reflection: 0.67 %
Auger coefficient assumed: 1e-29 cm^6/s
Lifetime shift, Auger: -0.40 %
1/e time shift, injection 0.01 N_A: -0.60 %
1/e time shift, injection 1 N_A: -37.0 %
Square-root edge: B = 5.18e-10 cm^3/s, P = 0.7479
Square-root edge: lifetime = 71.16 ns
At 350 K: B = 5.46e-10 cm^3/s, P = 0.7042
At 350 K: lifetime = 58.37 ns
Electron mobility assumed: 4000 cm^2/Vs
Diffusive mixing time: 9.80 ps
Mean photon flight time, upper size: 0.099 ps
Lifetime shift, photon flight: 5.3e-04 %
Hole degeneracy correction: 0.40 %
Photons guided beyond 100 um: 0.31 %
```
